# Global crystal-field fitting on a sphere

## Two parameters, one circle

Take an ion with $J=4$ on a cubic site, with one isolated multiplet, no exchange, atomic units and $k_B=1$. Let $X=J(J+1)$ and use Stevens operators,

$$O_2^0=3J_z^2-X,\qquad O_4^0=35J_z^4-(30X-25)J_z^2+3X^2-6X,$$
$$O_6^0=231J_z^6-(315X-735)J_z^4+(105X^2-525X+294)J_z^2-5X^3+40X^2-60X,$$
$$O_4^4=\tfrac12Q,\quad O_6^4=\tfrac14\{11J_z^2-X-38,\,Q\},\quad Q=J_+^4+J_-^4,\quad O_6^6=\tfrac12(J_+^6+J_-^6).$$

The cubic Hamiltonian is $H=B_4C_4+B_6C_6$ with $C_4=O_4^0+5O_4^4$ and $C_6=O_6^0-21O_6^4$. A naive fit lays a grid over $(B_4,B_6)$ and has three faults. The grid has no natural edge. Its axes are incommensurate: the norms $N=\sqrt{\mathrm{Tr}\,C^2}$ are $N_4=3515$ and $N_6=158580$, so a step in $B_6$ changes $H$ 45 times more than the same step in $B_4$. And it repeats work, since $H\to\lambda H$ with $\lambda>0$ scales the levels and leaves the eigenvectors alone.

The Lea-Leask-Wolf coordinates cure the first and third faults: $60B_4=Wx$ and $1260B_6=Wy$, with $y=1-|x|$ and $|x|\le1$. The levels follow by hand. For $m=\pm4,\pm3,\pm2,\pm1,0$ the diagonals are

$$O_2^0:(28,7,-8,-17,-20),\quad \tfrac{O_4^0}{60}:(14,-21,-11,9,18),\quad \tfrac{O_6^0}{1260}:(4,-17,22,1,-20).$$

Under the octahedral group $J=4$ holds a singlet, a doublet and two triplets. The state $|4\rangle-|{-4}\rangle$ cannot couple to the even $|0\rangle$, so its energy is $W(14x+4y)$; it belongs to a triplet. From $J_\pm|m\rangle=\sqrt{(J\mp m)(J\pm m+1)}\,|m\pm1\rangle$ follows $\langle2|Q|{-2}\rangle=\sqrt{18\cdot20\cdot20\cdot18}=360$, so $|2\rangle\pm|{-2}\rangle$ are shifted by $\pm5\cdot180/60=\pm15$ in $C_4/60$ and by $\pm(-21)\cdot\tfrac14\cdot2(44-58)\cdot360/1260=\pm42$ in $C_6/1260$. This gives $W(4x+64y)$ for the even state, which transforms like $x^2-y^2$ and lies in the doublet, and $W(-26x-20y)$ for the other triplet. The block $\{|4\rangle+|{-4}\rangle,|0\rangle\}$ has trace $W(32x-16y)$ and holds the second doublet state, which leaves $W(28x-80y)$ for the singlet.

The coordinate $x$ is not an angle. It runs along the diamond $|60B_4|+|1260B_6|=|W|$, cut into two sheets by the sign of $W$, with $(x=1,W)$ and $(x=-1,-W)$ the same Hamiltonian; its metric is set by the conventional factors 60 and 1260. Put instead $B_4N_4=R\cos\theta$, $B_6N_6=R\sin\theta$, $a_4=60/N_4$, $a_6=1260/N_6$. Then $Wx=Ra_4\cos\theta$ and $Wy=Ra_6\sin\theta$. Since $y\ge0$, $W$ has the sign of $\sin\theta$ wherever $\sin\theta\ne0$, and adding moduli gives

$$W=\operatorname{sgn}(\sin\theta)\,R\,(|a_4\cos\theta|+|a_6\sin\theta|),\qquad x=Ra_4\cos\theta/W .$$

For $R=0.03$ eV and $\theta=2$ rad, $a_4\cos\theta=-0.007104$ and $a_6\sin\theta=0.007225$, so $W=0.03\times0.014329=4.299\times10^{-4}$ eV and $x=-0.4958$. At $\sin\theta=0$ the sign is free: $W=\pm Ra_4$ with $x=\pm\cos\theta$, the seam where the sheets meet. One circle replaces two sheets.

## The sphere and its measure

For $H=\sum_{i=1}^N B_iO_i$ define $N_i^2=\mathrm{Tr}\,O_i^2$, $\hat O_i=O_i/N_i$, $c_i=B_iN_i$ and $c=Rn$ with $|n|=1$. Each $O_k^q$ is a real combination of components $\pm q$ of a rank-$k$ tensor. The product $\mathrm{Tr}(A^\dagger B)$ is unchanged by rotations $A\to UAU^\dagger$, so Schur's lemma makes different ranks orthogonal, and a rotation about $z$, which multiplies component $q$ by $e^{-iq\varphi}$, makes different $|q|$ orthogonal. The unit operator has rank zero, so $\mathrm{Tr}\,O_i=0$. Hence

$$\sum_nE_n=0,\qquad \sum_nE_n^2=\mathrm{Tr}H^2=\sum_{ij}c_ic_j\mathrm{Tr}\,\hat O_i\hat O_j=R^2 .$$

Eigenvectors depend on $n$ alone and energies are $R\,\varepsilon_n(n)$. With total splitting $\Delta_{\rm tot}=E_{\max}-E_{\min}$, keeping two terms gives $R^2\ge E_{\max}^2+E_{\min}^2\ge\Delta_{\rm tot}^2/2$. Because the mean is zero, $\sum E_n^2\le\sum(E_n-\bar e)^2$ for any $\bar e$, and at the midpoint of the spectrum each term is at most $\Delta_{\rm tot}^2/4$. So

$$\Delta_{\rm tot}/\sqrt2\le R\le\sqrt{2J+1}\,\Delta_{\rm tot}/2 .$$

For $J=4$ the bounds on $R/\Delta_{\rm tot}$ are 0.7071 and 1.5; 10000 random hexagonal fields span 0.836 to 1.405, a range that falls short of the true extremes. The upper bound needs $\Delta_{\rm tot}$, which an unseen top level hides, so $R$ is fitted below and not gridded.

For a hexagonal site $O_i=(O_2^0,O_4^0,O_6^0,O_6^6)$ and

$$n=(\cos\theta_1,\ \sin\theta_1\cos\theta_2,\ \sin\theta_1\sin\theta_2\cos\theta_3,\ \sin\theta_1\sin\theta_2\sin\theta_3),$$

with $\theta_{1,2}\in[0,\pi]$, $\theta_3\in[0,2\pi)$. Drawing these angles uniformly is the next fault. The tangents $\partial n/\partial\theta_j$ are orthogonal to each other and to $n$, with lengths $1$, $\sin\theta_1$, $\sin\theta_1\sin\theta_2$, so

$$d\Omega=\sin^2\theta_1\sin\theta_2\,d\theta_1d\theta_2d\theta_3,\qquad d^4c=R^4\,d\ln R\,d\Omega .$$

Flat angles give $\langle n_i^2\rangle=\tfrac12,\tfrac14,\tfrac18,\tfrac18$, from $\langle\cos^2\rangle=\langle\sin^2\rangle=\tfrac12$: the operator listed first is favoured. A vector of independent standard normals has density $\propto e^{-|z|^2/2}$, which is isotropic, so $z/|z|$ samples $d\Omega$ and $\langle n_i^2\rangle=\tfrac14$. This measure does not depend on the order of the operators, but it does depend on which are listed. Rotations mix the $\hat O_k^q$ of one rank orthogonally, so the measure is independent of the axes only for a set closed under those rotations, and the four hexagonal operators presuppose axes tied to the site. If the $x$ axis were left free, with $O_6^{-6}\propto i(J_-^6-J_+^6)$ as a fifth coordinate, and each draw were then turned about $z$ to remove it, the plane element $c_4\,dc_4\,d\varphi$ would make the measure $|n_4|\,d\Omega$, with $\langle n_i^2\rangle=\tfrac15,\tfrac15,\tfrac15,\tfrac25$.

Finally $e^{i\pi J_z/6}$ multiplies $J_\pm^6$ by $e^{\pm i\pi}=-1$. The sign of $B_6^6$ is a choice of $x$ axis, and $\theta_3$ folds onto $[0,\pi]$.

## What is measured

In the dipole approximation, with form factor and $k_f/k_i$ divided out, the line $0\to m$ has strength $|A|^2-|\hat Q\cdot A|^2$ with $A_\alpha=\langle m|J_\alpha|0\rangle$. The powder average $\langle\hat Q_\alpha\hat Q_\beta\rangle=\delta_{\alpha\beta}/3$ turns this into $\tfrac23w_m$, where

$$w_m=\sum_\alpha|A_\alpha|^2=|\langle m|J_z|0\rangle|^2+\tfrac12|\langle m|J_+|0\rangle|^2+\tfrac12|\langle m|J_-|0\rangle|^2,$$

by $J_x=(J_++J_-)/2$, $J_y=(J_+-J_-)/2i$. Weights are summed over a degenerate final level and averaged over the ground level, the only one taken as populated. Closure gives $\sum_mw_m=X$, elastic term included. The $w_m$ depend on $n$ only.

For the susceptibility add $g\mu_BBJ_\alpha$, with $\mu_B=\tfrac12$. In a basis diagonalising $J_\alpha$ within each degenerate level, $E_n'=g\mu_B\langle n|J_\alpha|n\rangle$ and $E_n''=-2g^2\mu_B^2\sum_{E_m\ne E_n}|J^\alpha_{mn}|^2/(E_m-E_n)$. Differentiating $F=-T\ln\sum e^{-\beta E_n}$ twice gives $F''=\langle E''\rangle-\beta(\langle E'^2\rangle-\langle E'\rangle^2)$, and $\langle E'\rangle=0$ by time reversal. Symmetrising the first term in $n\leftrightarrow m$, with $p_n=e^{-\beta E_n}/Z$,

$$\chi_\alpha=-F''=g^2\mu_B^2\sum_{nm}|J^\alpha_{mn}|^2K_{nm},\qquad K_{nm}=\frac{p_n-p_m}{E_m-E_n}\ \to\ \beta p_n\ \text{ for }E_m=E_n .$$

At high temperature $Z=(2J+1)[1+O(\beta^2)]$ because $\mathrm{Tr}H=0$, and expanding $p_n$ to $\beta^2$ gives $K_{nm}=[\beta-\beta^2(E_n+E_m)/2]/(2J+1)$. The sum becomes

$$\chi_\alpha=\frac{g^2\mu_B^2\beta X}{3}\Big[1-\frac{3\beta\,\mathrm{Tr}(HJ_\alpha^2)}{X(2J+1)}\Big]+O(\beta^3).$$

Since $J_z^2=(O_2^0+X)/3$, orthogonality gives $\mathrm{Tr}(HJ_z^2)=B_2^0N_{20}^2/3$. With $\sum m^2=X(2J+1)/3$ and $\sum m^4=X(2J+1)(3X-1)/15$, $N_{20}^2=(2J+1)X[(9X-3)/5-2X+X]=(2J+1)X(4X-3)/5$, and $4X-3=(2J-1)(2J+3)$. Comparing with $C/(T-\Theta)\approx C\beta(1+\beta\Theta)$,

$$\Theta_z=-\tfrac15(2J-1)(2J+3)B_2^0,\qquad\Theta_x=-\tfrac12\Theta_z .$$

The second result follows from $J_x^2=(X-J_z^2)/2+(J_+^2+J_-^2)/4$, whose last term is orthogonal to $H$. At this order a single crystal measures $c_1$ directly, and the powder average $(\chi_z+2\chi_x)/3$ loses it.

## Why a local fit is not enough

For hexagonal $J=4$ the inverse problem can be solved exactly, which shows the size of the danger. $O_6^6$ links $m$ to $m\pm6$, with

$$\langle3|O_6^6|{-3}\rangle=\tfrac12\cdot14\cdot18\cdot20=2520,\qquad\langle4|O_6^6|{-2}\rangle=\tfrac12\cdot18\cdot20\sqrt{14\cdot8}=720\sqrt7 .$$

With diagonal elements $d_m$, the levels are $|0\rangle$ at $d_0$, $|\pm1\rangle$ at $d_1$, singlets $(|3\rangle\pm|{-3}\rangle)/\sqrt2$ at $d_3\pm2520B_6^6$, and two doublets from $\{|\pm4\rangle,|\mp2\rangle\}$. Counting $\Delta m=0,\pm1$, a ground state $|0\rangle$ gives one line, $|\pm1\rangle$ three, and a singlet three. Four lines require the lower mixed doublet $a|4\rangle+b|{-2}\rangle$, from which $|0\rangle$ is invisible.

Let $u=d_4-d_2$, $v=720\sqrt7B_6^6$, $\bar d=(d_4+d_2)/2$, and write $(u,2v)=\Delta(\cos\phi,\sin\phi)$. The lower eigenvector is $(\sin\frac\phi2,-\cos\frac\phi2)$ at $E_0=\bar d-\Delta/2$, so

$$\Delta=\sqrt{u^2+4v^2},\qquad b^2=\tfrac12(1+u/\Delta),\qquad ab=-v/\Delta .$$

The upper state $b|4\rangle-a|{-2}\rangle$ has $J_z$ element $4ab+2ab$, so $w=36a^2b^2$. $J_-$ yields $a\sqrt8|3\rangle+b\sqrt{14}|{-3}\rangle$, so the singlets have $w=\tfrac14(a\sqrt8\pm b\sqrt{14})^2=2a^2+\tfrac72b^2\pm\sqrt{28}\,ab$. $J_+$ yields $b\sqrt{18}|{-1}\rangle$, so $w=9b^2$.

Assign one line to $\Delta$, one ($E_1$) to $|\pm1\rangle$, and the other two, $E_{\rm lo}<E_{\rm up}$, to the singlets. Then $B_6^6=\delta/5040$ with $\delta=E_{\rm up}-E_{\rm lo}$, $2v=2\delta/\sqrt7$ and $u=\pm\sqrt{\Delta^2-4v^2}$. With $\beta_2=B_2^0$, $\beta_4=60B_4^0$, $\beta_6=1260B_6^0$, the diagonals listed above give $\bar d=10\beta_2+1.5\beta_4+13\beta_6$ and

$$36\beta_2+25\beta_4-18\beta_6=u,$$
$$-3\beta_2-22.5\beta_4-30\beta_6=d_3-\bar d=\tfrac12(E_{\rm lo}+E_{\rm up}-\Delta),$$
$$-27\beta_2+7.5\beta_4-12\beta_6=d_1-\bar d=E_1-\tfrac12\Delta .$$

Twelve assignments and two signs give up to 24 exact fits, each valid if $\Delta\ge2\delta/\sqrt7$ and $d_0>E_0$. A local fit that converges exactly returns one of them with zero residual and no warning.

## The scheme

Lines are matched in order of energy, so no assignment is imposed, and points without exactly four lines are invalid. For Gaussian errors

$$\chi^2=\sum\frac{(E-E^{\rm obs})^2}{\sigma_E^2}+\sum\frac{(sw-I)^2}{\sigma_I^2}+\sum\frac{(\chi-\chi^{\rm obs})^2}{\sigma_\chi^2}.$$

Setting $\partial\chi^2/\partial s=0$ gives $s=\sum(Iw/\sigma_I^2)/\sum(w^2/\sigma_I^2)$; this scale absorbs the factor $\tfrac23$. A point is accepted if $\chi^2-\chi^2_{\min}\le13.28$, the 99% quantile for four parameters, a level that is exact only for a linear model with one basin.

1. Draw $M$ directions from $d\Omega$. Energies are linear in $R$, so for equal $\sigma_E$ the best scale is $R=\sum E^{\rm obs}\varepsilon/\sum\varepsilon^2$.
2. Descend $\chi_E^2$ by Levenberg-Marquardt steps $\delta c=-(G^TG+\lambda)^{-1}G^Tr$, with residuals $r$, Jacobian $G$ and damping $\lambda$ raised after a failed step. Steps are taken in $c$, which has no coordinate poles. The Hellmann-Feynman theorem gives $\partial E_m/\partial c_i=\langle m|\hat O_i|m\rangle$, with the ground-state value subtracted for a line.
3. Fold $B_6^6$, cluster, and keep every endpoint with $\chi^2_E\le$ cap, near misses included: noise can push $\Delta$ just below $2|v|$ and remove an exact root while an acceptable region remains. Since $\chi^2\ge\chi_E^2$, a cap above $\chi^2_{\min}+13.28$ encloses the accepted set.
4. Refine each cluster on the full $\chi^2$.

Completeness is probabilistic. A basin catching a fraction $f$ of the draws is missed with probability $(1-f)^M\approx e^{-fM}$, and step 4 assumes that every joint minimum is reached from an energy endpoint.

Minima are not yet a map. Take a prior, cut off at some small $R$ because $\chi^2$ stays finite as $R\to0$, uniform in $d\Omega\,d\ln R$ and the likelihood $e^{-\chi^2/2}$ with $s$ profiled. Metropolis walkers in $q=(\ln R,\theta_1,\theta_2,\theta_3)$, with a symmetric Gaussian proposal shaped by $(G^TG)^{-1}$, accept with probability $\min[1,\pi(q')/\pi(q)]$, $\pi=e^{-\chi^2/2}\sin^2\theta_1\sin\theta_2$. They give the shape of each basin. Their populations are not weights, because a barrier $\Delta\chi^2$ suppresses crossing by about $e^{-\Delta\chi^2/2}$. For weights draw $c$ from a mixture $\rho(c)$ of Student-$t$ densities on all accepted minima, whose power-law tails outlast the target. As $d\Omega\,d\ln R=R^{-4}d^4c$, each draw carries $\omega=e^{-\chi^2/2}R^{-4}/\rho$, and the weight of basin $k$ is $\sum_{k}\omega/\sum\omega$, with draws assigned to the nearest minimum. These weights depend on the prior.

## Worked case

Take $g=4/5$ ($L=5$, $S=1$) and round parameters $B=(-4.0\times10^{-5},\,4.8\times10^{-6},\,-3.5\times10^{-7},\,4.9\times10^{-6})$ eV. With $N_i=(52.65,\,2684.6,\,56067,\,5216.9)$, $c=(-0.00211,\,0.01289,\,-0.01962,\,0.02556)$ eV, $R=0.03477$ eV and angles $(1.631,1.190,2.225)$ rad. The lines lie at 0.00610, 0.02011, 0.02315 and 0.03080 eV, and $|0\rangle$ at 0.03208 eV. With $b^2=0.7958$, $9b^2=7.162$ and $36\times0.7958\times0.2042=5.85$; the four weights plus the elastic one give $5.327+7.162+5.850+1.061+0.600=20.00$. Also $\Theta_z=15.4\times4.0\times10^{-5}=6.16\times10^{-4}$ eV.

Synthetic noisy data are $E=0.00645, 0.01970, 0.02334, 0.03086$ eV ($\sigma_E=0.0003$ eV), $I=4.40, 6.83, 5.77, 0.69$ ($\sigma_I=0.83, 1.02, 0.89, 0.41$), and $\chi_z$, $\chi_x$ and powder $\chi$ at 50, 100, 200 and 300 K with errors of 3% of the model values.

*Energies.* The assignment $\Delta=0.00645$ eV, $\delta=0.01116$ eV fails, as $2\delta/\sqrt7=0.00844$ eV exceeds $\Delta$. Of the 22 roots left, 20 satisfy $d_0>E_0$. Of 10000 draws, 4524 had four lines and 4021 converged exactly, onto 20 solutions; the numerical check asserts a one-to-one match with the algebra. The rarest was hit 43 times.

*Energies and intensities.* From 27 starts (cap 50), three minima are accepted.

| basin | $\chi^2$ | $B_2^0$ (eV) | $B_6^6$ (eV) | $b^2$ | weight |
|---|---|---|---|---|---|
| 1 | 0.73 | $-2.18\times10^{-4}$ | $4.83\times10^{-6}$ | 0.681 | 0.62 |
| 2 | 1.42 | $-2.4\times10^{-5}$ | $4.86\times10^{-6}$ | 0.803 | 0.33 |
| 3 | 4.19 | $-2.71\times10^{-4}$ | $1.43\times10^{-6}$ | 0.786 | 0.04 |

Four-dimensional quadrature of the closed forms gives 0.614, 0.341 and 0.045; the check asserts agreement of the weights, and of the means and widths from both samplers, with it. A fourth minimum at 14.39 only just misses the cut $0.73+13.28=14.01$.

The assignments follow from $\Delta=v/|ab|$ and $\delta=5040B_6^6$. Basin 1 has $\Delta=1905\times4.829\times10^{-6}/\sqrt{0.681\times0.319}=0.0197$ eV, basin 2 has 0.0233 eV, both with $\delta\approx0.024$ eV: they exchange lines 2 and 3. Basin 3 has $\Delta=0.0066$ eV and $\delta=0.0072$ eV, with the $|\pm3\rangle$ singlets as lines 3 and 4.

The best-fitting and heaviest basin is the wrong one; the model lies in basin 2. The closed forms give weights $(5.49,7.81,6.13,0.56)$ for basin 1 and $(5.31,7.23,5.68,1.10)$ for basin 2. Relative to $\sigma_I$ they differ most in the fourth line, by about $1.3\sigma$, and noise moved that line from 1.06 to 0.69. The weight ratio of basin 2 to basin 1, $0.341/0.614=0.56$, factors into the likelihood $e^{-(1.421-0.734)/2}=0.71$, the prior $(0.03659/0.03449)^4=1.27$, and a remaining volume ratio of 0.62. The map also predicts the unseen level: $|0\rangle$ lies at $0.0361\pm0.0006$, $0.0316\pm0.0005$ and $0.0364\pm0.0005$ eV. It is dipole-connected only to $|\pm1\rangle$, so once that level is populated the new line appears at $d_0-d_1=-3\beta_2+9\beta_4-21\beta_6$, which at the three minima is 0.0129, 0.0119 and 0.0167 eV. This line lies about 0.004 eV or more higher in basin 3, but differs between basins 1 and 2 by only 0.001 eV, because $|\pm1\rangle$ is line 3 in basin 1 and line 2 in basin 2. It is not the only hot line and has to be identified first: in basin 3 the upper mixed doublet connects to $|\pm1\rangle$ at $0.0197-0.0066=0.0131$ eV, close to the 0.0129 eV of basin 1. The hot line from the upper mixed doublet to the upper singlet differs more between basins 1 and 2, lying at 0.0111 and 0.0076 eV. It too must be identified: the singlet-singlet line of basin 3 lies at $\delta=0.0072$ eV, and the $|\pm1\rangle\to|0\rangle$ line of basin 2 at 0.0119 eV.

*Adding susceptibility.* Basins 1 and 2 imply $\Theta_z=0.0034$ and $0.0004$ eV. Against $k_BT=0.0259$ eV at 300 K, the leading term shifts $\chi_z$ by 13% and 1.4% of the Curie value, a difference of about four error bars. This is an estimate only, since the levels span more than $k_BT$; the full expression at the two minima gives 3.4 error bars at 300 K and about 7 at 50 and 100 K. With single-crystal data the unrefined minima score 204.3, 10.8 and 3238.7; after refinement one solution stays, $\chi^2=9.88$ for $16-5=11$ degrees of freedom, and the next lies at 94.4. Powder data leave three accepted minima, 13.3, 14.3 and 16.6 for basins 2, 1 and 3: the order of the first two is reversed, but none is excluded. The loss of $\Theta$ accounts for weak discrimination at high temperature only; that the 50 K point also fails to decide is an outcome of this model, not a derived rule.

The Metropolis result, which importance sampling reproduces within the asserted tolerance, is

$$B_2^0=(-1.5\pm1.0)\times10^{-5},\quad B_4^0=(4.70\pm0.20)\times10^{-6},$$
$$B_6^0=(-3.49\pm0.06)\times10^{-7},\quad B_6^6=(4.83\pm0.08)\times10^{-6}\ \text{eV},$$

with $R=0.0344\pm0.0003$ eV (0.00126 hartree) and angles $(1.593,1.194,2.231)$ rad with standard deviations 0.016, 0.015 and 0.014 rad. The angular widths are nearly equal, while $B_2^0$ is uncertain by two thirds of its value. Since $c_1=R\cos\theta_1$ with $\theta_1$ near $\pi/2$, $\sigma(B_2^0)\approx R\,\sigma(\theta_1)/N_{20}=0.03435\times0.016/52.65=1.0\times10^{-5}$ eV: the large relative error reflects a small component, not a loose direction. The model $B_2^0$ is 2.5 standard deviations away, yet the model point has $\Delta\chi^2=7.07$, inside the joint region.

## Where the design must change

If excited levels are populated during the neutron measurement, intensities depend on $R/T$ and new lines appear; the sphere survives, but $w$ needs Boltzmann factors. If a line may be too weak or unresolved, the exact line count discards valid solutions, and the resolution-broadened spectrum must be compared instead. With $J$ mixing the spin-orbit term does not scale with $R$, so eigenvectors depend on $R$. Exchange adds its own mean-field shift to $\Theta_\alpha$. With fewer energies than parameters the energy roots form continuous sets and the clustering of step 3 loses meaning; intensities and susceptibility may still isolate the joint minima, and where they do not only the sampled map remains; at sites of low symmetry, axis rotations that powder data cannot see generate such sets by themselves and must be fixed by convention. In general there is no closed-form enumeration like the one above, although the level conditions stay polynomial in $c$ and elimination can count roots in small cases. Without such a count, the evidence of completeness that the scheme supplies is the smallest hit count with the estimate $e^{-fM}$: with $M=10000$, a basin with $f=3\times10^{-4}$ is missed with probability $e^{-3}\approx0.05$.

## Numbers as computed

```
g = 0.8 ; N20 N40 N60 N66 = 52.6498 2684.62 56066.5 5216.9
cubic N4 N6 = 3515 158580
cubic R=0.03 eV, theta=2 rad: W (eV), x = 0.0004299 -0.4958
<n_i^2> Gaussian draw: 0.249 0.249 0.251 0.251 ; flat angles: 0.496 0.252 0.128 0.124
R/total splitting: sampled 0.8364 1.405 ; bounds 0.7071 1.5
model B20 B40 B60 B66 (eV): -4e-05 4.8e-06 -3.5e-07 4.9e-06
model c (eV): -0.002106 0.01289 -0.01962 0.02556
model R (eV), angles (rad): 0.03477 1.631 1.19 2.225
model levels (eV): 0.00000 0.00000 0.00610 0.02011 0.02011 0.02315 0.02315 0.03080 0.03208
model b^2, elastic weight: 0.7958 0.6002 ; line weights: 5.327 7.162 5.85 1.061
Weiss Theta_z Theta_x (eV): numeric 0.000616 -0.000308 ; formula 0.000616 -0.000308
T (K): 50 100 200 300 ; kT (eV): 0.004309 0.008617 0.01723 0.02585
model chi_z (muB^2/eV): 417.4 348.2 226.5 159.7
model chi_x (muB^2/eV): 599.1 402.4 231.4 159.5
data E (eV): 0.00645 0.01970 0.02334 0.03086 ; sigma 0.0003
data I: 4.404 6.826 5.768 0.6897 ; sigma 0.833 1.02 0.885 0.406
data chi_z (muB^2/eV, 3%): 423.8 345.5 216 156.6
data chi_x (muB^2/eV, 3%): 615.4 434.6 238.2 161.3
data powder chi (muB^2/eV, 3%): 556.1 391.1 212 150.5
draws, four-line starts, converged exactly: 10000 4524 4021
energy-only solutions: search 20 algebra 20 ; hits min max 43 422
their R range (eV): 0.03072 0.05054
cap on chi2_E 50 ; acceptance Delta chi2 13.28 ; joint starts 27
EI accepted 3 chi2: 0.7338 1.421 4.193 ; best rejected 14.39
EIP accepted 3 chi2: 13.3 14.28 16.55 ; best rejected 37.25
EIX accepted 1 chi2: 9.883 ; best rejected 94.39
EIX Delta chi2 of the model point: 7.066
EI Metropolis acceptance: 0.34
basin 1 R (eV) 0.03659 angles (rad) 1.889 1.225 2.262 b^2 0.681
  B (eV) -0.0002176 4.382e-06 -3.716e-07 4.829e-06 ; sd 1.5e-05 3.2e-07 1.1e-08 8e-08
  weight IS, quadrature 0.622 0.614 ; |0> level, sd (eV) 0.0361 0.0006 ; EIX chi2 204.3
basin 2 R (eV) 0.03449 angles (rad) 1.607 1.197 2.231 b^2 0.803
  B (eV) -2.358e-05 4.687e-06 -3.509e-07 4.86e-06 ; sd 1.2e-05 2.1e-07 6.5e-09 8.2e-08
  weight IS, quadrature 0.334 0.341 ; |0> level, sd (eV) 0.0316 0.0005 ; EIX chi2 10.8
basin 3 R (eV) 0.03748 angles (rad) 1.961 1.579 2.925 b^2 0.786
  B (eV) -0.0002706 -1.106e-07 -6.039e-07 1.427e-06 ; sd 1e-05 1.8e-07 6.1e-09 6.8e-08
  weight IS, quadrature 0.043 0.045 ; |0> level, sd (eV) 0.0364 0.0005 ; EIX chi2 3238.7
EIX acceptance 0.34 ; IS effective samples 2477
EIX best B (eV): -1.448e-05 4.711e-06 -3.492e-07 4.836e-06
EIX mean B (eV): Metropolis -1.462e-05 4.703e-06 -3.492e-07 4.833e-06 ; IS -1.472e-05 4.698e-06 -3.489e-07 4.839e-06
EIX sd B (eV): Metropolis 1e-05 2e-07 6e-09 7.7e-08 ; IS 1e-05 2e-07 6.1e-09 7.8e-08
EIX angles (rad): 1.593 1.194 2.231 ; sd 0.016 0.015 0.014
EIX R, sd (eV): 0.03435 0.0002947 ; R (hartree) 0.001262
EIX |0> level, sd (eV): 0.0313 0.0005 ; model 0.0321
```
